# Mixing entropy per atom or per cation in III-V alloys?: a numerical check

```python
"""
Result under test: for an alloy A(x)B(1-x)C mixing only on its cation sites,
with enthalpy Omega*x*(1-x) per formula unit, the critical temperature is
Omega/(2 kB). Giving ideal entropy kB*s(x) to every atom (two per formula unit)
halves it to Omega/(4 kB).
x: fraction of A; s(x) = -x ln x - (1-x) ln(1-x); Omega: interaction parameter;
q: number of kB*s(x) counted per formula unit (1 correct, 2 mistaken).
Energies are in eV, lengths in angstrom, temperatures in K.
Material inputs are rough values in the regime of InGaN.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq, minimize
from scipy.special import gammaln

kB = physical_constants["Boltzmann constant in eV/K"][0]
hartree = physical_constants["Hartree energy in eV"][0]
Omega = 0.26
T_growth = 1000.0
T_use = 300.0
x_film = 0.25
grid = np.linspace(0.001, 0.999, 999)


def s(x):
    return -x * np.log(x) - (1 - x) * np.log(1 - x)


def gibbs(x, T, q=1.0, omega=Omega):
    return omega * x * (1 - x) - q * kB * T * s(x)


def curvature(function, T):
    values = function(grid, T)
    step = grid[1] - grid[0]
    return (values[2:] - 2 * values[1:-1] + values[:-2]) / step**2


def critical_temperature(function):
    """Temperature at which the free energy first becomes convex everywhere."""
    return brentq(lambda T: curvature(function, T).min(), 100.0, 6000.0)


# Entropy from the number of arrangements, for a large finite crystal.
def log_choose(n, k):
    return gammaln(n + 1) - gammaln(k + 1) - gammaln(n - k + 1)


N = 1_000_000
entropy_cation = log_choose(N, x_film * N) / N
entropy_both = log_choose(2 * N, 2 * x_film * N) / N
assert abs(entropy_cation - s(x_film)) < 2e-5
assert abs(entropy_both - 2 * s(x_film)) < 2e-5

# Unlike-neighbour energy of random arrangements on an hcp cation lattice.
vectors = np.array([[1, 0, 0], [0.5, np.sqrt(3) / 2, 0],
                    [0, 0, np.sqrt(8 / 3)]])
repeats = np.array([4, 4, 3])
sites = np.array([[i + b / 3, j + b / 3, k + b / 2]
                  for i in range(4) for j in range(4)
                  for k in range(3) for b in range(2)])
difference = sites[:, None, :] - sites[None, :, :]
adjacency = np.zeros((len(sites), len(sites)), dtype=int)
for i in (-1, 0, 1):
    for j in (-1, 0, 1):
        for k in (-1, 0, 1):
            shifted = difference + repeats * np.array([i, j, k])
            distance = np.linalg.norm(shifted @ vectors, axis=2)
            adjacency += np.abs(distance - 1) < 1e-6
neighbour_counts = adjacency.sum(axis=1)
assert np.all(neighbour_counts == neighbour_counts[0])
z = int(neighbour_counts[0])
w = Omega / z
first, second = np.nonzero(np.triu(adjacency))
rng = np.random.default_rng(7)
occupation = np.zeros(len(sites), dtype=int)
occupation[:int(x_film * len(sites))] = 1
energies = []
for _ in range(4000):
    trial = rng.permutation(occupation)
    energies.append(w * np.sum(trial[first] != trial[second]) / len(sites))
H_sampled = np.mean(energies)
# Sampling at fixed composition has a known finite-cell factor n/(n-1).
H_finite = Omega * x_film * (1 - x_film) * len(sites) / (len(sites) - 1)
assert abs(H_sampled / H_finite - 1) < 0.005

# Critical temperatures from convexity of the whole free-energy curve.
Tc_right = critical_temperature(lambda x, T: gibbs(x, T, 1))
Tc_wrong = critical_temperature(lambda x, T: gibbs(x, T, 2))
Tc_atom = critical_temperature(lambda x, T: gibbs(x, T, 0.5, Omega / 2))
Tc_double = critical_temperature(lambda x, T: gibbs(x, T, 0.5))
for value, formula in [(Tc_right, Omega / (2 * kB)),
                       (Tc_wrong, Omega / (4 * kB)),
                       (Tc_atom, Omega / (2 * kB)),
                       (Tc_double, Omega / kB)]:
    assert abs(value / formula - 1) < 1e-4
x_critical = grid[1:-1][np.argmin(
    curvature(lambda x, T: gibbs(x, T), Tc_right))]
assert abs(x_critical - 0.5) < 0.002


# Exact composition weights of a finite crystal, with no Stirling formula.
def finite_critical_temperature(cells, mixing_sites):
    n = mixing_sites // 2 + np.array([-1, 0, 1])
    x = n / mixing_sites

    def central_curvature(T):
        log_weight = (log_choose(mixing_sites, n)
                      - cells * Omega * x * (1 - x) / (kB * T))
        return log_weight[0] - 2 * log_weight[1] + log_weight[2]

    return brentq(central_curvature, 100, 6000)


cells = 2000
Tc_finite_cation = finite_critical_temperature(cells, cells)
Tc_finite_both = finite_critical_temperature(cells, 2 * cells)
assert abs(Tc_finite_cation / (Omega / (2 * kB)) - 1) < 2 / cells
assert abs(Tc_finite_both / (Omega / (4 * kB)) - 1) < 2 / cells


# Phase boundaries from the formulas, checked with a lower convex hull.
def spinodal(T):
    return 0.5 * (1 - np.sqrt(1 - 2 * kB * T / Omega))


def binodal(T):
    return brentq(lambda x: Omega * (1 - 2 * x)
                  + kB * T * np.log(x / (1 - x)), 1e-12, spinodal(T),
                  xtol=1e-14)


def hull_gap(T, q):
    xs = np.linspace(0.0005, 0.9995, 3997)
    hull = []
    for point in zip(xs, gibbs(xs, T, q)):
        while len(hull) > 1:
            a, b = hull[-2], hull[-1]
            turn = ((b[0] - a[0]) * (point[1] - a[1])
                    - (b[1] - a[1]) * (point[0] - a[0]))
            if turn > 0:
                break
            hull.pop()
        hull.append(point)
    corners = np.array(hull)[:, 0]
    widest = np.argmax(np.diff(corners))
    return corners[widest], corners[widest + 1]


x_bin, x_spin = binodal(T_growth), spinodal(T_growth)
gap_right = hull_gap(T_growth, 1)
gap_wrong = hull_gap(T_growth, 2)
assert abs(gap_right[0] - x_bin) < 5e-4
assert abs(gap_right[1] - (1 - x_bin)) < 5e-4
assert gap_wrong[1] - gap_wrong[0] < 0.001
curv_growth = curvature(lambda x, T: gibbs(x, T), T_growth)
x_spin_numeric = grid[1:-1][np.argmax(curv_growth < 0)]
assert abs(x_spin_numeric - x_spin) < 0.002
x_bin_use = binodal(T_use)
driving = gibbs(x_film, T_growth) - gibbs(x_bin, T_growth)
assert x_spin < x_film < 1 - x_spin and driving > 0

# Neglected effect: short-range order and excess vibrational entropy.
sigma = 0.3 * kB


def pair_gibbs(x, T, excess=0.0):
    cost = (Omega - excess * T) / z
    phi = np.exp(-2 * cost / (kB * T))
    y = (-phi + np.sqrt(phi**2 + 4 * (1 - phi) * phi * x * (1 - x)))
    y = y / (2 * (1 - phi))
    pair_sum = (2 * y * np.log(y) + (x - y) * np.log(x - y)
                + (1 - x - y) * np.log(1 - x - y))
    return (z / 2 * (2 * cost * y + kB * T * pair_sum)
            + (z - 1) * kB * T * s(x))


Tc_pair = critical_temperature(pair_gibbs)
assert abs(Tc_pair / (Omega / (z * kB * np.log(z / (z - 2)))) - 1) < 1e-4
Tc_vib = critical_temperature(
    lambda x, T: gibbs(x, T) - T * sigma * x * (1 - x))
assert abs(Tc_vib / (Omega / (2 * kB + sigma)) - 1) < 1e-4
Tc_combined = critical_temperature(lambda x, T: pair_gibbs(x, T, sigma))
assert Tc_combined < min(Tc_pair, Tc_vib)

# Neglected effect: interaction parameter depending on composition.
slope = 0.10


def asymmetric_gibbs(x, T):
    return gibbs(x, T) + slope * Omega * x * (1 - x) * (1 - 2 * x)


Tc_asym = critical_temperature(asymmetric_gibbs)
x_asym = grid[1:-1][np.argmin(curvature(asymmetric_gibbs, Tc_asym))]

# Neglected effect: layers sharing one in-plane lattice, free along c.
C11, C12, C13, C33 = 1.9, 0.8, 0.6, 1.9
volume, mismatch = 27.0, 0.10
modulus = C11 + C12 - 2 * C13**2 / C33
B = volume * modulus * mismatch**2
delta = 0.2


def layer_energy(strains):
    common, out_1, out_2 = strains
    total = 0.0
    for shift, out in [(delta, out_1), (-delta, out_2)]:
        inplane = common - mismatch * shift
        total += ((C11 + C12) * inplane**2 + 2 * C13 * inplane * out
                  + 0.5 * C33 * out**2) / 2
    return volume * total


elastic = minimize(layer_energy, [0.01, 0.0, 0.0], method="BFGS",
                   options={"gtol": 1e-7})
assert abs(elastic.fun / (B * delta**2) - 1) < 1e-4


def coherent_gibbs(x, T, strain_cost):
    return gibbs(x, T) + strain_cost * (x - 0.5)**2


B_small = B / 4
Tc_small = critical_temperature(lambda x, T: coherent_gibbs(x, T, B_small))
assert abs(Tc_small / ((Omega - B_small) / (2 * kB)) - 1) < 1e-4
coherent_curv = curvature(lambda x, T: coherent_gibbs(x, T, B), 1.0).min()
assert B > Omega and coherent_curv > 0

print(f"Boltzmann constant: {kB:.6e} eV/K")
print(f"Boltzmann constant: {kB / hartree:.6e} hartree/K")
print(f"Input Omega per formula unit: {Omega:.3f} eV")
print(f"Mixing enthalpy at x=0.5 per cation: {Omega / 4:.4f} eV")
print(f"Mixing enthalpy at x=0.5 per atom: {Omega / 8:.4f} eV")
print(f"Growth temperature: {T_growth:.0f} K")
print(f"kB T at growth: {kB * T_growth:.5f} eV")
print(f"Film indium fraction: {x_film:.2f}")
print(f"s(film), dimensionless: {s(x_film):.5f}")
print(f"Counted entropy, cations mix: {entropy_cation:.5f} kB/cell")
print(f"Counted entropy, both sites mix: {entropy_both:.5f} kB/cell")
print(f"Cation neighbours z: {z}")
print(f"Unlike-neighbour cost w: {w:.5f} eV")
print(f"Sampled film enthalpy, 96 cations: {H_sampled:.5f} eV/cation")
print(f"Expected for that finite cell: {H_finite:.5f} eV/cation")
print(f"Tc correct: {Tc_right:.1f} K")
print(f"kB Tc correct: {kB * Tc_right:.4f} eV")
print(f"Tc mistaken, kB per atom: {Tc_wrong:.1f} K")
print(f"Ratio mistaken/correct: {Tc_wrong / Tc_right:.4f}")
print(f"Tc consistent per atom: {Tc_atom:.1f} K")
print(f"Tc Omega per formula, kB/2: {Tc_double:.1f} K")
print(f"Tc finite, 2000 cells, cations mix: {Tc_finite_cation:.1f} K")
print(f"Tc finite, 2000 cells, both mix: {Tc_finite_both:.1f} K")
print(f"Film enthalpy: {Omega * x_film * (1 - x_film):.5f} eV/cation")
print(f"Film T*S correct: {kB * T_growth * s(x_film):.5f} eV/cation")
print(f"Film G correct: {gibbs(x_film, T_growth):.5f} eV/cation")
print(f"Film G mistaken: {gibbs(x_film, T_growth, 2):.5f} eV/cation")
print(f"Binodal at growth: x = {x_bin:.4f} and {1 - x_bin:.4f}")
print(f"Spinodal at growth: x = {x_spin:.4f} and {1 - x_spin:.4f}")
print(f"Hull gap, correct: {gap_right[0]:.4f} to {gap_right[1]:.4f}")
print(f"Hull widest step, mistaken: {gap_wrong[1] - gap_wrong[0]:.5f}")
print(f"G at binodal, growth: {gibbs(x_bin, T_growth):.5f} eV/cation")
print(f"Separation energy of film: {driving:.5f} eV/cation")
print(f"Binodal at {T_use:.0f} K: x = {x_bin_use:.3e}")
print(f"Tc with pair short-range order: {Tc_pair:.1f} K")
print(f"Assumed vibrational sigma: {sigma / kB:.2f} kB")
print(f"Tc with vibrational entropy: {Tc_vib:.1f} K")
print(f"Tc with both, sigma in pair cost: {Tc_combined:.1f} K")
print(f"Assumed relative slope of Omega: {slope:.2f}")
print(f"Tc with sloped Omega: {Tc_asym:.1f} K")
print(f"Critical x with sloped Omega: {x_asym:.3f}")
print(f"Rough C11, C12: {C11:.1f}, {C12:.1f} eV/angstrom^3")
print(f"Rough C13, C33: {C13:.1f}, {C33:.1f} eV/angstrom^3")
print(f"Biaxial modulus M: {modulus:.3f} eV/angstrom^3")
print(f"Rough volume per cation: {volume:.0f} angstrom^3")
print(f"Rough lattice mismatch: {mismatch:.2f}")
print(f"Coherency parameter B: {B:.4f} eV/cation")
print(f"Lowest curvature at 1 K, c-stacked layers: {coherent_curv:.4f} eV")
print(f"Tc of c-stacked layers, mismatch halved: {Tc_small:.1f} K")
print("OK")
```

Output:

```
Boltzmann constant: 8.617333e-05 eV/K
Boltzmann constant: 3.166812e-06 hartree/K
Input Omega per formula unit: 0.260 eV
Mixing enthalpy at x=0.5 per cation: 0.0650 eV
Mixing enthalpy at x=0.5 per atom: 0.0325 eV
Growth temperature: 1000 K
kB T at growth: 0.08617 eV
Film indium fraction: 0.25
s(film), dimensionless: 0.56234
Counted entropy, cations mix: 0.56233 kB/cell
Counted entropy, both sites mix: 1.12466 kB/cell
Cation neighbours z: 12
Unlike-neighbour cost w: 0.02167 eV
Sampled film enthalpy, 96 cations: 0.04928 eV/cation
Expected for that finite cell: 0.04926 eV/cation
Tc correct: 1508.6 K
kB Tc correct: 0.1300 eV
Tc mistaken, kB per atom: 754.3 K
Ratio mistaken/correct: 0.5000
Tc consistent per atom: 1508.6 K
Tc Omega per formula, kB/2: 3017.2 K
Tc finite, 2000 cells, cations mix: 1509.3 K
Tc finite, 2000 cells, both mix: 754.5 K
Film enthalpy: 0.04875 eV/cation
Film T*S correct: 0.04846 eV/cation
Film G correct: 0.00029 eV/cation
Film G mistaken: -0.04817 eV/cation
Binodal at growth: x = 0.0691 and 0.9309
Spinodal at growth: x = 0.2097 and 0.7903
Hull gap, correct: 0.0693 to 0.9307
Hull widest step, mistaken: 0.00025
G at binodal, growth: -0.00493 eV/cation
Separation energy of film: 0.00522 eV/cation
Binodal at 300 K: x = 4.291e-05
Tc with pair short-range order: 1379.1 K
Assumed vibrational sigma: 0.30 kB
Tc with vibrational entropy: 1311.8 K
Tc with both, sigma in pair cost: 1212.8 K
Assumed relative slope of Omega: 0.10
Tc with sloped Omega: 1541.1 K
Critical x with sloped Omega: 0.429
Rough C11, C12: 1.9, 0.8 eV/angstrom^3
Rough C13, C33: 0.6, 1.9 eV/angstrom^3
Biaxial modulus M: 2.321 eV/angstrom^3
Rough volume per cation: 27 angstrom^3
Rough lattice mismatch: 0.10
Coherency parameter B: 0.6267 eV/cation
Lowest curvature at 1 K, c-stacked layers: 0.7337 eV
Tc of c-stacked layers, mismatch halved: 599.5 K
OK
```
